# Neutral 180° Wall Energy near Second-Order and Tricritical Ferroelectric Transitions

Take two model ferroelectrics that differ in a single coefficient of their free energy, and bring each from 1 K to 0.01 K below its transition temperature. In the first, the energy of a neutral 180° domain wall falls from 0.135 to 0.000149 meV/nm², a factor of about 900. In the second it falls from 0.465 to 0.00465 meV/nm², a factor of 100. The first material has a second-order transition, the second a tricritical one. The factors point to the powers 3/2 and 1 of the distance from the transition. Both powers follow from Landau theory, but the second holds only while the coupling of polarization to strain is negligible.

## Model and assumptions

Let the crystal be uniaxial, with polarization $P$ along $\pm z$. The wall is flat with normal $x$, so that $P=P(x)$. Since $P$ points along $z$ and varies along $x$, $\nabla\cdot\mathbf P=\partial P/\partial z=0$. The wall carries no bound charge, and without an applied field there is no electrostatic energy. This is the meaning of "neutral".

In mean-field theory, with strain left out for now, the energy density is

$$f(P)+\frac g2\left(\frac{dP}{dx}\right)^2,\qquad f=\frac a2P^2+\frac b4P^4+\frac c6P^6, \tag{1}$$

with $a=a_0(T-T_0)$, $a_0>0$ and $g>0$. The algebra holds in atomic units and in any other consistent set. Below $T_0$, $a=-|a|$. A second-order transition has $b>0$ and $c\ge0$; a tricritical one has $b=0$ and $c>0$. The coefficients $b$, $c$ and $g$ are held constant.

The domains sit at $P=\pm P_s$, where $f'(P_s)=0$. With $s=P_s^2$ this reads $-|a|+bs+cs^2=0$, whose positive root is

$$s=\frac{-b+\sqrt{b^2+4c|a|}}{2c}=\frac{2|a|}{b+\sqrt{b^2+4c|a|}}. \tag{2}$$

The second form also covers $c=0$. It gives $s=|a|/b$ for $c=0$ and $s=\sqrt{|a|/c}$ for $b=0$.

The wall energy per area, $\sigma$, is the excess over a single domain:

$$\sigma=\int_{-\infty}^{\infty}\left[\frac g2P'^2+W(P)\right]dx,\qquad W=f(P)-f(P_s). \tag{3}$$

To factor $W$, write $y=P^2$ and $F(y)=ay/2+by^2/4+cy^3/6$. Equilibrium means $F'(s)=0$. Since $F$ is cubic, its Taylor series about $s$ ends at third order, with $F''(s)=b/2+cs$ and $F'''=c$:

$$W=(y-s)^2\left[\frac b4+\frac{cs}2+\frac{c(y-s)}6\right]
=(s-P^2)^2\left[\frac b4+\frac c6(P^2+2s)\right]. \tag{4}$$

$W$ is positive between the domains and has a double zero at each of them.

## From a profile to an integral over polarization

Complete the square in (3):

$$\frac g2P'^2+W=\frac12\left(\sqrt g\,P'-\sqrt{2W}\right)^2+\sqrt{2gW}\,P'. \tag{5}$$

The square is never negative. The last term integrates to a quantity that depends on the end values alone, because $P'dx=dP$. For a wall from $-P_s$ to $P_s$,

$$\sigma\ge\int_{-P_s}^{P_s}\sqrt{2gW(P)}\,dP. \tag{6}$$

Equality requires $P'=\sqrt{2W/g}$. This equation has a solution joining the domains: $P'$ is positive between them, and the double zeros of $W$ make $P'$ proportional to the remaining distance from $\pm P_s$, so the approach is exponential. The minimum of (3) is therefore the right side of (6). Gradient and local energy contribute equally at each point, since then $gP'^2/2=W$.

If the polarization could also rotate, minimizing over the extra component could lower the energy but not raise it. For such a crystal the value found here is an upper bound.

## Second-order transition

Set $c=0$ first. Equation (4) gives $\sqrt{2gW}=\sqrt{gb/2}\,(s-P^2)$, positive between the domains. Hence

$$\sigma=\sqrt{\frac{gb}2}\left(2P_s^3-\frac23P_s^3\right)=\frac43\sqrt{\frac{gb}2}\,P_s^3. \tag{7}$$

With $P_s^3=(|a|/b)^{3/2}$ and $4/(3\sqrt2)=2\sqrt2/3$,

$$\boxed{\sigma_2=\frac{2\sqrt2}3\,\frac{\sqrt g\,|a|^{3/2}}b\ \propto\ (T_0-T)^{3/2}}. \tag{8}$$

The profile obeys $P'=\sqrt{b/(2g)}\,(P_s^2-P^2)$. Inserting $P=P_s\tanh(x/w)$, whose derivative is $(P_s/w)(1-\tanh^2)$, gives $1/w=\sqrt{b/(2g)}\,P_s$, or

$$w=\sqrt{\frac{2g}{|a|}}. \tag{9}$$

Now let $c$ be positive. The first-order change of $\sigma$ at fixed $a$ needs no new profile. The old profile makes the energy stationary, and the shift of its end values contributes only a boundary term $gP'\delta P$, which vanishes because $P'\to0$. The shift of $P_s$ in $f(P_s)$ contributes nothing either, since $f'(P_s)=0$. What remains is the explicit sixth-order term:

$$\delta\sigma=\frac c6\int(P^6-P_s^6)\,dx=-\frac c6P_s^6\,w\int_{-1}^{1}\frac{1-t^6}{1-t^2}\,dt, \tag{10}$$

where $t=\tanh(x/w)$ and $dx=w\,dt/(1-t^2)$. The integrand is $1+t^2+t^4$, so the integral is $2(1+\frac13+\frac15)=\frac{46}{15}$. Therefore

$$\delta\sigma=-\frac{23}{45}\,c\,\frac{|a|^3}{b^3}\sqrt{\frac{2g}{|a|}}. \tag{11}$$

Dividing by (8) gives the numerical factor $\frac{23}{45}\cdot\frac32=\frac{23}{30}$, and

$$\sigma=\sigma_2\left[1-\frac{23}{30}\,\frac{c|a|}{b^2}+\dots\right]. \tag{12}$$

The 3/2 law is thus the leading behaviour for $|a|\ll b^2/c$, a window that closes as $b\to0$. The divergence of (8) in that limit signals a change of power, not an infinite wall energy.

## Tricritical transition

For $b=0$ the bracket in (4) is $c(P^2+2s)/6$. It is useful to solve the slightly more general case

$$W=\frac c6(s-P^2)^2(P^2+m),\qquad m>0, \tag{13}$$

because strain and nonzero $b$ only change $m$. Put $p=P_s$, $R=\sqrt{s+m}$ and $A=\operatorname{arsinh}(p/\sqrt m)=\int_0^p dP/\sqrt{P^2+m}$. Equation (6) needs two integrals. Integrating the first by parts,

$$I_0=\int_0^p\!\sqrt{P^2+m}\,dP=pR-\int_0^p\!\frac{P^2\,dP}{\sqrt{P^2+m}}=pR-I_0+mA, \tag{14}$$

where $P^2=(P^2+m)-m$ was used. So $I_0=(pR+mA)/2$. For the second, $P\sqrt{P^2+m}$ is the derivative of $(P^2+m)^{3/2}/3$, and

$$I_2=\int_0^p\!P^2\sqrt{P^2+m}\,dP=\frac{pR^3}3-\frac13(I_2+mI_0), \tag{15}$$

which gives $I_2=pR^3/4-mI_0/4$. Then

$$sI_0-I_2=\frac{4s+m}8(pR+mA)-\frac{pR(s+m)}4
=\frac{pR(2s-m)+m(4s+m)A}8. \tag{16}$$

Both halves of the wall contribute equally, and $\sqrt{2gW}=\sqrt{gc/3}\,(s-P^2)\sqrt{P^2+m}$. Thus

$$\sigma=\frac14\sqrt{\frac{gc}3}\left[P_sR(2s-m)+m(4s+m)\operatorname{arsinh}\frac{P_s}{\sqrt m}\right]. \tag{17}$$

At the tricritical transition $m=2s$. The first term vanishes, and the second is $12s^2\operatorname{arsinh}(1/\sqrt2)$. With $s^2=|a|/c$,

$$\boxed{\sigma_t=\sqrt3\,\operatorname{arsinh}\!\left(\frac1{\sqrt2}\right)\sqrt{\frac gc}\,|a|\ \propto\ T_0-T}. \tag{18}$$

The prefactor is 1.1405. Within (1) with constant coefficients and $b=0$, this holds at every $|a|$, not just near $T_0$.

The profile follows from $P'=\sqrt{2W/g}$. With $u=P/P_s$,

$$u'=\sqrt{\frac{|a|}{3g}}\,(1-u^2)\sqrt{u^2+2}. \tag{19}$$

Try $u=S/\sqrt{S^2+3/2}$ with $S=\sinh kx$. Then $1-u^2=\frac32/(S^2+\frac32)$ and $u^2+2=3\cosh^2kx/(S^2+\frac32)$, while $u'=\frac32k\cosh kx/(S^2+\frac32)^{3/2}$. The two sides of (19) agree if

$$k=\sqrt{|a|/g}. \tag{20}$$

In a real material $b$ may itself drift with temperature, passing through zero at $T_0$ as $b=\beta|a|$. In (4) it competes with $cs\approx\sqrt{c|a|}$, and the ratio $\beta\sqrt{|a|/c}$ vanishes at $T_0$. The same ratio controls the shift of $s$ in (2). The linear law then remains the leading term.

## Why the powers differ

Both walls broaden as $|a|^{-1/2}$, by (9) and (20). The difference lies in the barrier $W(0)$ at the wall centre, where $P=0$. Equation (4) gives

$$W(0)=\frac{a^2}{4b}\quad(c=0),\qquad W(0)=\frac{|a|^{3/2}}{3\sqrt c}\quad(b=0). \tag{21}$$

Width times barrier scales as $|a|^{3/2}$ in the first case and as $|a|$ in the second. Each barrier is of order $|a|P_s^2$. Near $T_0$ the polarization is larger at the tricritical transition, where $P_s^2\propto|a|^{1/2}$ instead of $|a|$, and the wall must suppress more of it.

A second-order material with $c>0$ shows both regimes. Without strain, $m=2s+3b/(2c)$. For $|a|\gg b^2/c$ the term in $b$ becomes small beside $2s$, and (17) tends to (18). The energy follows the 3/2 law near $T_0$ and bends towards the linear law further below, provided that (1) still applies there.

For $b<0$ neither law holds near $T_0$: at $a=0$ the polarized state has $s=|b|/c$, so the polarization does not vanish at $T_0$.

## What strain does to the two laws

Let $f$ now be the free energy of a stress-free homogeneous crystal, whose spontaneous strain is quadratic in $P$: $Q_1P^2$ along $P$ and $Q_2P^2$ across it. Take isotropic elasticity with Young modulus $E$ and Poisson ratio $\nu$.

Both domains have the same strain, as it depends on $P^2$. Inside the wall $P^2$ is smaller, but the in-plane strains cannot follow. Compatibility requires $d^2\varepsilon_{yy}/dx^2=d^2\varepsilon_{zz}/dx^2=0$, and strains that are linear in $x$ and equal in both domains are constant. Relative to its preferred state, the layer therefore has the extra strains (positive for stretching, negative for compression)

$$e_y=Q_2(s-P^2),\qquad e_z=Q_1(s-P^2). \tag{22}$$

The strain along $x$ is free to adjust. Force balance makes the normal stress uniform, and it is zero in the domains. Hooke's law is then $Ee_y=\tau_y-\nu\tau_z$ and $Ee_z=\tau_z-\nu\tau_y$, with the solution $\tau_y=E(e_y+\nu e_z)/(1-\nu^2)$ and likewise for $\tau_z$. The elastic energy density $(\tau_ye_y+\tau_ze_z)/2$ equals

$$K(s-P^2)^2,\qquad K=\frac{E\,(Q_1^2+Q_2^2+2\nu Q_1Q_2)}{2(1-\nu^2)}. \tag{23}$$

For $|\nu|<1$ and nonzero electrostriction, $K$ is positive. The new term leaves $P_s$ unchanged and adds $K$ to the bracket in (4). Equation (17) remains valid with

$$m=2s+\frac{3(b+4K)}{2c}. \tag{24}$$

At a second-order transition $b/4$ is replaced by $b/4+K$ in the wall, while $P_s^2\to|a|/b$ still holds near $T_0$. Repeating the step to (7),

$$\sigma\to\frac43\sqrt{2g\left(\frac b4+K\right)}\left(\frac{|a|}b\right)^{3/2}. \tag{25}$$

The power 3/2 survives, and the prefactor is multiplied by $\sqrt{1+4K/b}$.

At a tricritical transition of the stress-free crystal, $c(P^2+2s)/6$ vanishes at $T_0$ but $K$ does not. Close enough to $T_0$, $W\approx K(s-P^2)^2$, and

$$\sigma\to\frac43\sqrt{2gK}\left(\frac{|a|}c\right)^{3/4}. \tag{26}$$

The linear law gives way to the power 3/4. The barrier is now $Ks^2=K|a|/c$, and the profile equation $P'=\sqrt{2K/g}\,(s-P^2)$ has the width $\sqrt{g/(2K)}/P_s\propto|a|^{-1/4}$. Their product again has the right power. The two parts of $m$ in (24) are equal when $s=3K/c$, that is at

$$|a|=cs^2=\frac{9K^2}c. \tag{27}$$

Much further below $T_0$ than this, the linear law is approached, but slowly, since the relative excess falls only as $|a|^{-1/2}$; much closer to $T_0$, (26) applies.

## Numbers in the regime of a real crystal

The example uses rough values in the regime of Sn₂P₂S₆, a nearly uniaxial ferroelectric with a continuous transition near 340 K, close to a tricritical point. The Landau coefficients are in their customary SI units: $a_0=1.6\times10^6$ J m/(C² K), $c=6\times10^{10}$ J m⁹/C⁶ and $g=10^{-10}$ J m³/C². The second-order case has $b=8\times10^8$ J m⁵/C⁴. The tricritical case sets $b=0$ and holds $a_0$, $c$, $g$ and $T_0$ fixed; it is a comparison material, not Sn₂P₂S₆ itself.

At 10 K below $T_0$, $|a|=1.6\times10^7$ J m/C², and (18) gives

$$\sigma_t=1.1405\sqrt{\frac{10^{-10}}{6\times10^{10}}}\times1.6\times10^7\ \mathrm{J/m^2}=7.45\times10^{-4}\ \mathrm{J/m^2}, \tag{28}$$

or 4.65 meV/nm². The polarization is 12.8 µC/cm², and the length $\sqrt{g/|a|}$ is 2.5 nm.

For the second-order case without strain, $b^2/(ca_0)=6.67$ K sets the window of the 3/2 law. At 0.1 K, $c|a|/b^2=0.1/6.67=0.015$, and (12) predicts a reduction of 1.15% relative to (8). The energies 0.004655 and 0.004708 meV/nm² differ by 1.1%. At 1 K the local exponent $d\ln\sigma/d\ln|a|$ has fallen to 1.42, and at 10 K to 1.22. This explains the factor of about 900 in the opening comparison, where a pure 3/2 law would give 1000. At 10 K the pure law gives 4.71 meV/nm² against 2.84 from (17), an overestimate of 66%. The linear law (18) is far away as well: with these coefficients the second-order energy comes within 10% of it only about 250 K below $T_0$.

Close to $T_0$, strain is the largest of the neglected effects estimated here; at 10 K the higher gradient term considered at the end is larger. Assumed orders of magnitude are $E=50$ GPa, $\nu=0.3$, $Q_1=0.08$ and $Q_2=-0.03$ m⁴/C². Equation (23) gives

$$K=\frac{50\times10^9\,(0.0064+0.0009-0.00144)}{2\times0.91}=1.61\times10^8\ \mathrm{J\,m^5/C^4}. \tag{29}$$

The crossover (27) then lies 2.4 K below $T_0$. It scales as $K^2$, that is as the fourth power of the electrostriction: halving $Q_1$ and $Q_2$ moves it to 0.15 K, and doubling them moves it to 39 K, where the excess at 10 K is 67% and the exponent 0.84. At 10 K strain raises the tricritical wall energy from 4.65 to 5.60 meV/nm² (0.90 mJ/m²), by 20%, and the local exponent is 0.92. The excess drops to 10% only 46 K below $T_0$. At 0.01 K the energy is 0.0181 instead of 0.00465 meV/nm², 3.9 times larger, and the exponent is 0.77, near the limit 3/4. In the second-order case the prefactor near $T_0$ is multiplied by $\sqrt{1+6.44/8}=1.34$, with no change of power.

The discrete lattice matters less. On planes 0.7 nm apart, with the wall centred on a plane, the tricritical energy at 10 K without strain changes by −0.18%. This does not give the barrier to wall motion, which needs a comparison of different wall positions.

Thermal fluctuations test the mean-field assumption. About a tricritical domain the stiffness is $A=f''(P_s)=-|a|+5cs^2=4|a|$. In a Gaussian estimate, the mean-square fluctuation that this stiffness removes is

$$k_BT\int\!\frac{d^3q}{(2\pi)^3}\left[\frac1{gq^2+D\cos^2\theta}-\frac1{A+gq^2+D\cos^2\theta}\right], \tag{30}$$

where $\theta$ is the angle between $\mathbf q$ and $P$. In SI units $D=1/(7\epsilon_0)$, for an assumed background permittivity of 7, is the electrostatic cost of fluctuations that carry bound charge. With the cutoff $\pi/(0.7\ \mathrm{nm})$, (30) is 1.1% of $P_s^2$ at 10 K below $T_0$. Without the dipolar term it would be 16%. The 1.1% is a rough size. It becomes 0.7% or 1.4% for half or twice the cutoff, and 2.6% if the permittivity across $P$, which screens the dominant region of small $\cos\theta$, is 50 instead of 7. The relative shift of $P_s$ that it implies, $f'''\langle\delta P^2\rangle/(2f''P_s)$, is 2.5 times the ratio, or 2.7%. The estimate is for 10 K and without strain. With the strain stiffness $8Ks$ added to $A$, the ratio at 0.01 K is 0.9% instead of 0.1%. The ratio is still small, but the relative shift of $P_s$ that it implies is about 16%, or 40% with a permittivity of 50 across $P$, so mean-field theory is not shown here to hold in the regime of (26). The electric energy that is absent from the neutral wall thus helps to justify mean-field theory in the domains around it.

Of the three assumptions tested here with numbers (no strain, a continuous medium and weak fluctuations), the absence of strain fails most clearly. Sn₂P₂S₆ is monoclinic, so the isotropic $K$ is a measure of size, not a prediction. The crystal is also close to a Lifshitz point, where higher gradient terms left out of (1) matter. An added term $\frac h2P''^2$ with an assumed $h=1.8\times10^{-27}$ J m⁵/C² would raise the tricritical energy at 10 K by 28%, more than strain does, and the local exponent to 1.13; at 0.1 K its effect is 1%. With these inputs, a linear fit to a tricritical wall energy would be reasonable some 10 K below $T_0$ and wrong by a factor of several at 0.01 K. The numerical output lists the energies and local exponents at the four temperatures.

## Computed results

```
T0 = 340 K; a0 = 1.60e+06 J m/(C^2 K)
b (second-order case) = 8.00e+08 J m^5/C^4; b (tricritical) = 0
c = 6.00e+10 J m^9/C^6; g = 1.00e-10 J m^3/C^2
Young modulus = 50 GPa; Poisson ratio = 0.30
electrostriction along P, across P = 0.080, -0.030 m^4/C^2
strain stiffness K = 1.610e+08 J m^5/C^4
tricritical prefactor sqrt3 asinh(1/sqrt2) = 1.14052
second-order prefactor 2 sqrt2/3 = 0.94281
relaxed-wall exponents, second order, tricritical = 1.5000, 1.0000
correction coefficient: numerical 0.7665, 23/30 = 0.7667
crossover b^2/(c a0) = 6.67 K below T0
strain crossover 9K^2/(c a0) = 2.43 K below T0
second order, T0-T = 0.01 K: energy = 0.0001487 meV/nm^2, local exponent = 1.499
second order, T0-T = 0.1 K: energy = 0.004655 meV/nm^2, local exponent = 1.489
second order, T0-T = 1 K: energy = 0.135 meV/nm^2, local exponent = 1.416
second order, T0-T = 10 K: energy = 2.841 meV/nm^2, local exponent = 1.222
tricritical, T0-T = 0.01 K: energy = 0.00465 meV/nm^2, local exponent = 1.000
tricritical, T0-T = 0.1 K: energy = 0.0465 meV/nm^2, local exponent = 1.000
tricritical, T0-T = 1 K: energy = 0.465 meV/nm^2, local exponent = 1.000
tricritical, T0-T = 10 K: energy = 4.65 meV/nm^2, local exponent = 1.000
tricritical with strain, T0-T = 0.01 K: energy = 0.01813 meV/nm^2, local exponent = 0.766
tricritical with strain, T0-T = 0.1 K: energy = 0.109 meV/nm^2, local exponent = 0.796
tricritical with strain, T0-T = 1 K: energy = 0.7236 meV/nm^2, local exponent = 0.853
tricritical with strain, T0-T = 10 K: energy = 5.599 meV/nm^2, local exponent = 0.922
pure 3/2 law, T0-T = 0.01 K: 0.0001489 meV/nm^2
pure 3/2 law, T0-T = 0.1 K: 0.004708 meV/nm^2
pure 3/2 law, T0-T = 1 K: 0.1489 meV/nm^2
pure 3/2 law, T0-T = 10 K: 4.708 meV/nm^2
At T0-T = 10 K:
|a| = 1.60e+07 J m/C^2
length sqrt(g/|a|) = 2.500 nm
second order: Ps = 10.47 uC/cm^2, energy = 0.4551 mJ/m^2
second order: energy change on 0.7 nm lattice = -0.151 %
tricritical: Ps = 12.78 uC/cm^2, energy = 0.7450 mJ/m^2
tricritical: energy change on 0.7 nm lattice = -0.177 %
tricritical with strain: Ps = 12.78 uC/cm^2, energy = 0.8970 mJ/m^2
tricritical with strain: energy change on 0.7 nm lattice = -0.263 %
background permittivity = 7; cutoff = 4.49 1/nm
tricritical fluctuation/Ps^2, no dipolar term = 15.77 %
tricritical fluctuation/Ps^2, with dipolar term = 1.08 %
```
